# Partition noise of two colliding Lorentzian single-electron pulses

**Question**

I am working on this exercise. Two Lorentzian voltage pulses, each carrying one electron, are sent into the two inputs of an electronic beam splitter. The current pulses have half-width \(w\), and one arrives a time \(\tau\) after the other. I have to show that the partition noise follows

\[
r(\tau)=1-\frac{4w^2}{\tau^2+4w^2}.
\]

My attempt was to say that the noise is suppressed when the current pulses overlap. With \(C(\tau)=\int I_1(t)I_2(t)\,dt\), the guess \(1-C(\tau)/C(0)\) gives this very curve, but I cannot justify it. Electrons should interfere through amplitudes, not through currents.

I also don't see why two particles are enough. A voltage pulse acts on every electron in the Fermi sea, so why does the sea drop out? And what is the noise divided by, so that the curve tends to 1 at long delay?

**Answer**

Your suspicion about the currents is justified: the guess works for equal widths and fails for unequal ones, as shown below. The quantity that matters is the overlap of two wave functions, and the sea drops out because of a special property of the Lorentzian pulse. The noise is divided by the sum of the noises of the two sources, each measured with the other switched off.

I assume zero temperature, one spinless chiral channel per input, no interactions, and a transmission probability \(D\) independent of energy, with \(R=1-D\) and \(0<D<1\). Energies are \(\hbar\omega\), measured from the Fermi level, and states evolve as \(e^{-i\omega t}\). Wave functions are written as functions of the arrival time \(t\) at the splitter.

**What one pulse does to the sea**

Let the pulse give the electrons the potential energy

\[
u(t)=\frac{2\hbar w}{t^2+w^2},\qquad \int u\,dt=2\pi\hbar=h .
\]

The electron charge is \(-e\), so the voltage is \(V=-u/e\), with peak magnitude \(2\hbar/(ew)\). Every incoming state is multiplied by a factor \(U(t)\) that obeys \(i\hbar\,U'=uU\) and starts from \(U(-\infty)=1\). The solution is

\[
U(t)=\frac{t+iw}{t-iw},
\]

because

\[
\frac{U'}{U}=\frac{1}{t+iw}-\frac{1}{t-iw}=\frac{-2iw}{t^2+w^2}=\frac{u}{i\hbar}.
\]

The undisturbed sea fills all \(\omega<0\). Its one-particle correlation function \(\langle a^\dagger(t')a(t)\rangle\) is

\[
P(t,t')=\int_{-\infty}^{0}\frac{d\omega}{2\pi}\,e^{-i\omega(t-t')+\eta\omega}
=\frac{1}{2\pi}\,\frac{1}{\eta-i(t-t')}
=\frac{i}{2\pi(t-t'+i\eta)},
\]

with \(\eta\to0^+\). As an operator, \(P\) is the projector on the filled states. After the pulse the correlation function is \(G(t,t')=U(t)P(t,t')U^*(t')\). To find the change, subtract \(P\):

\[
G-P=\big[U(t)U^*(t')-1\big]\frac{i}{2\pi(t-t'+i\eta)} .
\]

The bracket is

\[
\frac{(t+iw)(t'-iw)-(t-iw)(t'+iw)}{(t-iw)(t'+iw)}
=\frac{-2iw\,(t-t')}{(t-iw)(t'+iw)} .
\]

In the numerator the terms \(tt'\) and \(w^2\) cancel, while the terms linear in \(w\) add. The factor \(t-t'\) removes the pole, so \(\eta\) can be set to zero. Since \((-2iw)\,i/(2\pi)=w/\pi\),

\[
G(t,t')-P(t,t')=\varphi(t)\,\varphi^*(t'),\qquad
\varphi(t)=\sqrt{\frac{w}{\pi}}\;\frac{1}{t-iw}.
\]

The whole effect of the pulse on the sea is one extra occupied state. Its density

\[
|\varphi(t)|^2=\frac1\pi\,\frac{w}{t^2+w^2}
\]

integrates to 1 and has half-width \(w\) at half maximum, which is the definition of \(w\) in the exercise. The state lies entirely above the Fermi level, since

\[
\frac{1}{t-iw}=i\int_0^\infty d\omega\,e^{-w\omega}e^{-i\omega t}
\]

contains only positive \(\omega\). So \(\varphi\) is orthogonal to the sea, and no holes are left behind.

**From the sea to the noise**

Call the inputs 1 and 2 and the outputs 3 and 4. An energy-independent splitter acts at each time separately:

\[
b_3=\sqrt D\,a_1+i\sqrt R\,a_2,\qquad
b_4=i\sqrt R\,a_1+\sqrt D\,a_2 .
\]

The two inputs are uncorrelated, so \(\langle a_1^\dagger a_2\rangle=0\), and the correlation function in output 3 is

\[
G_3=D\,G_1+R\,G_2 .
\]

Let \(N_3=\int b_3^\dagger b_3\,dt\) be the number of electrons leaving through port 3. For non-interacting electrons Wick's theorem applies, and

\[
\operatorname{Var}N_3=\iint dt\,dt'\,
\langle b_3^\dagger(t)b_3(t')\rangle\,\langle b_3(t)b_3^\dagger(t')\rangle .
\]

The first factor is \(G_3(t',t)\). By the anticommutator, the second is \(\delta(t-t')-G_3(t,t')\). Therefore

\[
\operatorname{Var}N_3=\operatorname{Tr}\,(G_3-G_3^2).
\]

At zero temperature \(G_1\) and \(G_2\) are projectors, \(G_j^2=G_j\), because each is \(P\) transformed by a unitary factor. Expand before taking the trace, so that the infinite sea causes no trouble:

\[
\begin{aligned}
G_3-G_3^2&=(D-D^2)G_1+(R-R^2)G_2-DR\,(G_1G_2+G_2G_1)\\
&=DR\,(G_1+G_2-G_1G_2-G_2G_1)\\
&=DR\,(G_1-G_2)^2 .
\end{aligned}
\]

Here \(D-D^2=R-R^2=DR\). The result,

\[
\operatorname{Var}N_3=DR\,\operatorname{Tr}\,(G_1-G_2)^2,
\]

answers your question about the sea. The noise depends on the difference between the two inputs, and the part \(P\) common to both cancels.

*One source on.* Then \(G_1-G_2=|\varphi_1\rangle\langle\varphi_1|\), whose square has trace 1. The variance is \(DR\), as for one particle that goes to port 3 or port 4 at random. The other source alone gives the same, so the reference noise is \(2DR\).

*Both sources on.* Put \(\varphi_1(t)=\varphi(t)\), \(\varphi_2(t)=\varphi(t-\tau)\) and \(s=\langle\varphi_1|\varphi_2\rangle\). Then

\[
\big(|\varphi_1\rangle\langle\varphi_1|-|\varphi_2\rangle\langle\varphi_2|\big)^2
=|\varphi_1\rangle\langle\varphi_1|+|\varphi_2\rangle\langle\varphi_2|
-s\,|\varphi_1\rangle\langle\varphi_2|-s^*|\varphi_2\rangle\langle\varphi_1| .
\]

The traces of the last two operators are \(\langle\varphi_2|\varphi_1\rangle=s^*\) and \(\langle\varphi_1|\varphi_2\rangle=s\), so each term subtracts \(|s|^2\):

\[
\operatorname{Var}N_3=2DR\,(1-|s|^2),\qquad r=1-|s|^2 .
\]

**The overlap**

Complex conjugation of \(\varphi_1\) moves its pole to the lower half-plane:

\[
s=\frac{w}{\pi}\int_{-\infty}^{\infty}\frac{dt}{(t+iw)(t-\tau-iw)} .
\]

The integrand falls as \(1/t^2\), so the contour can be closed in the upper half-plane, where the one pole is \(t=\tau+iw\):

\[
s=\frac{w}{\pi}\,\frac{2\pi i}{\tau+2iw}=\frac{2iw}{\tau+2iw},
\qquad |s|^2=\frac{4w^2}{\tau^2+4w^2}.
\]

Hence

\[
r(\tau)=1-\frac{4w^2}{\tau^2+4w^2}=\frac{\tau^2}{\tau^2+4w^2}.
\]

For \(\tau\ll w\) the noise rises as \(\tau^2/(4w^2)\). It reaches half its plateau at \(\tau=2w\). For \(\tau\gg w\) it approaches 1 slowly, as \(1-4w^2/\tau^2\). The slow tail comes from the Fermi level. In energy space the same overlap reads

\[
s=\int_0^\infty 2w\,e^{-2w\omega}e^{i\omega\tau}\,d\omega=\frac{2w}{2w-i\tau},
\]

and the energy distribution \(2we^{-2w\omega}\) jumps from zero to its maximum at \(\omega=0\). The Fourier transform of a jump falls only as \(1/\tau\).

**What the electrons do**

Since both added states are orthogonal to the sea, you can now count just two electrons, in excess of the sea. Inverting the splitter relations gives

\[
a_1^\dagger=\sqrt D\,b_3^\dagger+i\sqrt R\,b_4^\dagger,\qquad
a_2^\dagger=i\sqrt R\,b_3^\dagger+\sqrt D\,b_4^\dagger .
\]

Write \(b_3^\dagger[\varphi]=\int\varphi(t)\,b_3^\dagger(t)\,dt\). The part of the state with both electrons in port 3 is \(i\sqrt{DR}\;b_3^\dagger[\varphi_1]\,b_3^\dagger[\varphi_2]|0\rangle\). The squared norm of two fermions created in states with overlap \(s\) is \(1-|s|^2\), so

\[
P(2,0)=DR\,(1-|s|^2).
\]

The same steps for port 4 give \(P(0,2)=P(2,0)\). The mean of \(N_3\) is 1, and each of these outcomes deviates from it by one electron, so the variance is \(P(2,0)+P(0,2)=2DR(1-|s|^2)\), as before.

At \(\tau=0\) the two electrons would have to occupy the same state in order to leave by the same port. The Pauli principle forbids this, so one goes each way and the count does not fluctuate. At long delay \(s\to0\), and the electrons are partitioned independently.

**Why your guess worked**

In units of \(e\), both currents are normalized Lorentzians of half-width \(w\). Their correlation is a normalized Lorentzian of half-width \(2w\), because the Fourier transforms \(e^{-w|\omega|}\) multiply:

\[
C(\tau)=\frac1\pi\,\frac{2w}{\tau^2+4w^2},\qquad \frac{C(\tau)}{C(0)}=\frac{4w^2}{\tau^2+4w^2}=|s|^2 .
\]

Now take different half-widths \(w_1\) and \(w_2\). The contour integral has the same structure, with prefactor \(\sqrt{w_1w_2}/\pi\) and denominator \(\tau+i(w_1+w_2)\):

\[
r(\tau)=1-\frac{4w_1w_2}{\tau^2+(w_1+w_2)^2}.
\]

At zero delay this leaves \(r(0)=(w_1-w_2)^2/(w_1+w_2)^2\). For \(w_2=2w_1\) that is \(1/9\), and a numerical calculation that keeps the Fermi sea gives 0.1111. Your guess is zero at \(\tau=0\) by construction, whatever the widths. For Lorentzian pulses it gets the shape of the dip right, but it cannot know the depth.

**A worked case**

Take \(w=30\) ps, \(D=0.4\), and pulses repeated at \(f=250\) MHz. The peak voltage \(2\hbar/(ew)\) is 43.9 µV, and \(DR=0.4\times0.6=0.24\).

To turn counts into current noise, use the one-sided spectral density \(S\) at zero frequency, for which the charge variance over a long time \(T_m\) is \(ST_m/2\). If the \(fT_m\) repetitions are independent, this variance is also \(e^2fT_m\operatorname{Var}N_3\), so

\[
S=2e^2f\operatorname{Var}N_3 .
\]

One source alone gives \(3.080\times10^{-30}\) A²/Hz, and the reference sum is \(6.161\times10^{-30}\) A²/Hz.

At \(\tau=60\) ps,

\[
|s|^2=\frac{4\times30^2}{60^2+4\times30^2}=\frac{3600}{7200}=0.5 .
\]

Then \(P(2,0)=0.24\times0.5=0.12\), \(\operatorname{Var}N_3=0.24\), and \(r=0.24/0.48=0.5\). Two electrons colliding at this delay make as much noise as one electron alone. The other delays follow in the same way:

| \(\tau\) (ps) | \(P(2,0)\) | \(r\) | \(S\) (10⁻³⁰ A²/Hz) |
|---|---|---|---|
| 0 | 0 | 0 | 0 |
| 30 | 0.048 | 0.2 | 1.232 |
| 60 | 0.120 | 0.5 | 3.080 |
| 120 | 0.192 | 0.8 | 4.929 |
| 180 | 0.216 | 0.9 | 5.545 |

Even at a delay of six half-widths, a tenth of the reference noise is still missing.

The repetitions are not perfectly independent, because the wave functions fall only as \(1/t\), so each electron also overlaps slightly with those sent in neighbouring periods, both by the other input and by its own. This can be checked. Multiplying both inputs by \(U_2^*\) does not change the trace, so the noise depends only on \(W=U_1U_2^*\), acting on one input while the other stays undisturbed. For a train of period \(T\), write \(W=\sum_l p_l\,e^{-2\pi ilt/T}\). The term \(l\) shifts electrons by \(l\) quanta \(h/T\) with probability \(|p_l|^2\). A channel carries \(d\omega/2\pi\) electrons per unit time, so a shift by \(l\) quanta moves \(|l|\) electrons per period across the Fermi level, upward for \(l>0\) and downward for \(l<0\). Each electron above the level and each hole below it adds \(DR\) to the variance (shown in the next section), so per period

\[
\operatorname{Var}N_3=DR\sum_l|l|\,|p_l|^2 .
\]

With the period here equal to \(133w\), the sum gives ratios of 0.1999, 0.4996, 0.7994 and 0.8993 at the four nonzero delays. The isolated-pulse formula is off by at most 0.0007 at the delays listed. The shortfall is close to \(0.00074\,r(\tau)\), where \(0.00074\approx4\pi^2w^2/(3T^2)\) is the sum of squared overlaps with all other periods; it vanishes at \(\tau=0\), where the two inputs are identical.

**When the formula fails**

*Other pulse shapes.* For any two projectors,

\[
\operatorname{Tr}(G-P)^2=\operatorname{Tr}\,G(1-P)+\operatorname{Tr}\,P(1-G),
\]

which is the number of electrons above the Fermi level plus the number of holes below it. A Lorentzian of area \(h\) gives \(1+0\). A Gaussian of the same area also adds a net charge of one electron, but its single-source variance comes out as \(1.060\,DR\) (computed for a repetition period of 60 standard deviations; longer periods raise it by 0.0004, to \(1.0607\,DR\) for an isolated pulse). Since electrons minus holes is 1 and their sum is 1.060, each pulse creates about 0.03 extra electron-hole pairs. Then \(G-P\) is no longer a single added state, and \(r=1-|s|^2\) does not follow. The noise still vanishes at \(\tau=0\) for two identical Gaussians, because \(G_1=G_2\). A complete dip therefore shows that the inputs are identical, not that each contains one clean electron.

*Temperature.* If the \(G_j\) are not projectors, the same expansion leaves two more terms:

\[
G_3-G_3^2=DR\,(G_1-G_2)^2+D\,(G_1-G_1^2)+R\,(G_2-G_2^2).
\]

The last two are thermal noise. The drive does not change their traces, because \(|U(t)|=1\), so they can be measured with the pulses off and subtracted. They accumulate during the whole period, so this subtraction can matter even in a cold sample. The first term also shrinks as the Fermi edge softens. For one Lorentzian source it falls as \(1-4k_BTw/\hbar\) to first order. Here \(\hbar/(k_Bw)\) is 255 mK, so at 10 mK the first-order loss is 16% of the signal; with the higher orders included it is about 14%. For two equal Lorentzians, however, the ratio \(r(\tau)\) formed from this term alone does not depend on temperature. To see why, compare the spectral weights of \(U_1U_2^*\) and of a single \(U\) at \(\omega\neq0\). The single pulse has a weight proportional to \(e^{-2w\omega}\) at \(\omega>0\) only. The pair has \(r(\tau)\) times that weight at \(\omega>0\), and its mirror image at \(\omega<0\). Temperature multiplies each weight by a factor that depends only on \(|\omega|\), so both noises shrink in the same proportion.

*The splitter and the leads.* If \(D\) varies over the energy range \(\hbar/w\) of the electrons, the splitter no longer acts at each time separately, and \(G_3\) is not the simple mixture used above. Interactions that reshape the pulses on the way change \(\varphi_1\) and \(\varphi_2\), or invalidate Wick's theorem.

The full numerical output is printed below. Its "ring extrapolated" ratios come from a calculation that keeps the Fermi sea, integrates the phases directly from the drive, and extrapolates to infinite period. They agree with the formula at all five delays.

## Calculated quantities

```
half-width w = 30 ps
transmission D = 0.40, reflection R = 0.60
repetition frequency = 250 MHz
period / half-width = 133.33
peak voltage magnitude = 43.88 microvolt
thermal scale hbar/(k_B w) = 254.6 mK
charge variance, one source alone = 0.2400
current noise, one source alone = 3.0804 x 1e-30 A^2/Hz
sum of both separate noises = 6.1607 x 1e-30 A^2/Hz
delay = 0 ps:
  squared overlap = 1.0000; P(both in port 3) = 0.0000
  Var N3 = 0.0000; noise ratio = 0.0000
  current noise = 0.0000 x 1e-30 A^2/Hz
  ratio: periodic train = 0.0000; ring extrapolated = 0.0000
delay = 30 ps:
  squared overlap = 0.8000; P(both in port 3) = 0.0480
  Var N3 = 0.0960; noise ratio = 0.2000
  current noise = 1.2321 x 1e-30 A^2/Hz
  ratio: periodic train = 0.1999; ring extrapolated = 0.2000
delay = 60 ps:
  squared overlap = 0.5000; P(both in port 3) = 0.1200
  Var N3 = 0.2400; noise ratio = 0.5000
  current noise = 3.0804 x 1e-30 A^2/Hz
  ratio: periodic train = 0.4996; ring extrapolated = 0.5000
delay = 120 ps:
  squared overlap = 0.2000; P(both in port 3) = 0.1920
  Var N3 = 0.3840; noise ratio = 0.8000
  current noise = 4.9286 x 1e-30 A^2/Hz
  ratio: periodic train = 0.7994; ring extrapolated = 0.8000
delay = 180 ps:
  squared overlap = 0.1000; P(both in port 3) = 0.2160
  Var N3 = 0.4320; noise ratio = 0.9000
  current noise = 5.5447 x 1e-30 A^2/Hz
  ratio: periodic train = 0.8993; ring extrapolated = 0.9000
ratio at zero delay, widths w and 2w (ring extrapolated) = 0.1111
Gaussian pulse: net charge added = 1.0000 electrons
Gaussian pulse: single-source variance / (D R) = 1.0603
```
